\section*{Zero-point energy and the isotope effect of beta-hydride elimination}

\section{The problem}

A metal alkyl with hydrogen on its second carbon atom can decompose by beta-hydride elimination,
\[
\mathrm{M{-}CH_2{-}CH_2R}\;\longrightarrow\;\mathrm{M{-}H}+\mathrm{CH_2{=}CHR}.
\]
The hydrogen leaves the beta carbon and binds to the metal M, while the organic part leaves as an alkene. This reaction can limit the thermal stability of an alkyl precursor. One way to find out whether the breaking of the C--H bond controls the decomposition is to replace the beta hydrogen by deuterium and to compare the rate constants $k_{\mathrm H}$ and $k_{\mathrm D}$. Their ratio is the kinetic isotope effect.

Let the C--H bond that breaks have the stretching wavenumber $\nu_{\mathrm H}=2900$ per cm, and let the C--D bond have $\nu_{\mathrm D}=2130$ per cm. The temperature is $T=450$ K. At the transition state the stretch has turned into the motion along the reaction path, so that its zero-point energy is lost completely.

\begin{enumerate}
\item Are the two wavenumbers consistent with one and the same bond force constant?
\item Estimate $k_{\mathrm H}/k_{\mathrm D}$ from the energy scales, and show that it is near 3.4.
\item Solve the model with all levels of the stretch included.
\item Compare the two results, and find where the estimate fails.
\end{enumerate}

The following assumptions define the model.

\begin{itemize}
\item The potential energy surface is the same for both isotopes, as in the Born--Oppenheimer approximation.
\item The stretch is harmonic, and the given values are its harmonic wavenumbers.
\item Transition-state theory holds, and tunnelling is neglected.
\item The isotope-dependent factors of all other vibrations, of rotation and of translation cancel in the ratio.
\item The rate constants belong to the elimination step itself, with the same number of equivalent sites for H and for D.
\end{itemize}

Vibrational energies are given as wavenumbers, the natural unit here. An energy $E$ corresponds to the wavenumber $E/(hc)$, and the Boltzmann constant becomes $\kappa=k_{\mathrm B}/(hc)=0.695035$ per cm per kelvin.

\section{A first estimate by scaling}

\subsection{How the wavenumber scales with mass}

Treat the bond as two masses, $m_{\mathrm C}$ and $m$, joined by a spring of force constant $f$. The relative motion is that of one particle with the reduced mass $\mu=m_{\mathrm C}m/(m_{\mathrm C}+m)$. If $x$ is the bond extension, then
\[
\mu\ddot x=-fx,\qquad x\propto\cos\omega t,\qquad \omega=\sqrt{f/\mu}.
\]
The electrons determine $f$, so it does not change with the isotope. Since $\nu=\omega/(2\pi c)$,
\begin{equation}
\frac{\nu_{\mathrm D}}{\nu_{\mathrm H}}=\sqrt{\frac{\mu_{\mathrm{CH}}}{\mu_{\mathrm{CD}}}} .
\label{mass}
\end{equation}
With the masses of carbon-12, hydrogen and deuterium, $\mu_{\mathrm{CD}}/\mu_{\mathrm{CH}}=1.8550$. The ratio is below two because the carbon atom also moves. Equation (\ref{mass}) then predicts
\[
\nu_{\mathrm D}=\frac{2900}{\sqrt{1.8550}}\ \text{per cm}\approx 2129\ \text{per cm}.
\]
This agrees with the given 2130 per cm within its rounding. The two wavenumbers can therefore describe one bond with two isotopes, which answers the first question.

\subsection{How the rate scales with the zero-point energy}

The levels of a harmonic stretch, measured from the bottom of its potential well, are
\begin{equation}
E_n=\left(n+\tfrac12\right)\nu,\qquad n=0,1,2,\dots
\label{levels}
\end{equation}
The lowest level lies at $\nu/2$, which is 1450 per cm for C--H and 1065 per cm for C--D. The next level lies higher by $\nu$. The thermal energy is
\[
\kappa T=0.695035\times450\ \text{per cm}=312.77\ \text{per cm},
\]
much less than either spacing. Nearly all molecules are therefore in the lowest level of the stretch.

Let $V$ be the height of the transition state above the bottom of the reactant well, both read from the potential surface. It is the same for H and D. A molecule in the lowest level already has the energy $\nu/2$. At the transition state this stretch no longer exists as a bound vibration and needs no zero-point energy. The energy still to be supplied is $V-\nu/2$, and the rate constant scales as
\[
k\propto \exp\left[-\frac{V-\nu/2}{\kappa T}\right].
\]
In the ratio the common $V$ drops out:
\begin{align}
\frac{k_{\mathrm H}}{k_{\mathrm D}}
&\approx\exp\left[-\frac{V-\nu_{\mathrm H}/2}{\kappa T}+\frac{V-\nu_{\mathrm D}/2}{\kappa T}\right]\nonumber\\
&=\exp\left[\frac{\nu_{\mathrm H}-\nu_{\mathrm D}}{2\kappa T}\right].
\label{estimate}
\end{align}
The sign is positive because the C--H molecule starts higher in the same well and has less left to climb. The difference between the two starting heights is
\[
\frac{2900-2130}{2}\ \text{per cm}=385\ \text{per cm}=0.001754\ \text{hartree}.
\]
Hence
\[
\frac{k_{\mathrm H}}{k_{\mathrm D}}\approx\exp\left(\frac{385}{312.77}\right)=e^{1.231}\approx3.42 ,
\]
which is the required value near 3.4. A difference of about 1.2 times the thermal energy is enough to change the rate by this factor, because it enters through an exponential.

The estimate also shows how the effect scales with temperature: its logarithm is proportional to $1/T$. At 300 K the exponent is larger by the factor $450/300$, and the ratio is 6.34. At 600 K the exponent is smaller by the factor $450/600$, and the ratio is 2.52. A measured isotope effect can therefore be judged only together with its temperature.

Two things remain open. The estimate ignores excited levels of the stretch, and it assumes that the factor in front of the exponential is the same for both isotopes. The full solution settles both points within the model.

\section{The exact solution of the model}

\subsection{The factor in front of the exponential}

Transition-state theory assumes that molecules at the top of the barrier are in thermal equilibrium with the reactants, and that each one crossing towards the products reacts. Consider a short length $\delta$ of the reaction path at the top. Motion along it is treated as free classical motion with an effective mass $m^*$. Its partition function is
\[
q_\delta=\frac{\delta}{h}\int_{-\infty}^{\infty}e^{-p^2/(2m^*k_{\mathrm B}T)}\,dp
=\frac{\delta}{h}\sqrt{2\pi m^*k_{\mathrm B}T}.
\]
The mean forward velocity, with backward motion counted as zero, follows from the Maxwell distribution:
\[
\bar v_+=\sqrt{\frac{m^*}{2\pi k_{\mathrm B}T}}\int_0^\infty v\,e^{-m^*v^2/(2k_{\mathrm B}T)}\,dv .
\]
The integral equals $k_{\mathrm B}T/m^*$, so that
\[
\bar v_+=\sqrt{\frac{k_{\mathrm B}T}{2\pi m^*}} .
\]
Molecules leave the length $\delta$ in the forward direction at the rate $\bar v_+/\delta$. The product of this rate and the partition function is
\[
q_\delta\,\frac{\bar v_+}{\delta}
=\frac{1}{h}\sqrt{2\pi m^*k_{\mathrm B}T}\,\sqrt{\frac{k_{\mathrm B}T}{2\pi m^*}}
=\frac{k_{\mathrm B}T}{h}.
\]
Both the arbitrary length and the mass have cancelled. A heavier particle crosses more slowly, but it has more momentum states available at the top, by the same factor. The rate constant is thus
\begin{equation}
k=\frac{k_{\mathrm B}T}{h}\,\frac{Q^\ddagger}{Q}\,e^{-V/(\kappa T)} .
\label{tst}
\end{equation}
Here $Q$ is the partition function of the reactant, and $Q^\ddagger$ is that of the transition state without the motion along the path. Each is measured from its own point on the potential surface, so zero-point energies belong to $Q$ and $Q^\ddagger$ and must not be put into $V$ again.

Write $Q=q\,Q_{\mathrm{rest}}$, where $q$ belongs to the stretch that is lost. By assumption $Q^\ddagger/Q_{\mathrm{rest}}$ is the same for both isotopes. Dividing (\ref{tst}) for H by (\ref{tst}) for D leaves
\begin{equation}
\frac{k_{\mathrm H}}{k_{\mathrm D}}=\frac{q_{\mathrm D}}{q_{\mathrm H}} .
\label{qratio}
\end{equation}
The order is reversed on the right because the reactant partition function stands in the denominator of the rate constant.

\subsection{The sum over the levels}

Define $u=\nu/(\kappa T)$. The levels (\ref{levels}) give
\begin{align}
q&=\sum_{n=0}^{\infty}e^{-(n+1/2)u}
=e^{-u/2}\sum_{n=0}^{\infty}\left(e^{-u}\right)^n\nonumber\\
&=\frac{e^{-u/2}}{1-e^{-u}} .
\label{q}
\end{align}
The geometric series converges because $e^{-u}<1$. Multiplying numerator and denominator by $e^{u/2}$ gives
\[
q=\frac{1}{e^{u/2}-e^{-u/2}}=\frac{1}{2\sinh(u/2)} .
\]
With (\ref{qratio}) the factors of two cancel, and
\begin{equation}
\frac{k_{\mathrm H}}{k_{\mathrm D}}=\frac{\sinh(u_{\mathrm H}/2)}{\sinh(u_{\mathrm D}/2)} .
\label{exact}
\end{equation}
This is exact for the stated model at every temperature. At 450 K,
\[
u_{\mathrm H}=\frac{2900}{312.77}=9.272,\qquad
u_{\mathrm D}=\frac{2130}{312.77}=6.810,
\]
and the ratio is 3.428. The same value follows numerically if the oscillator Hamiltonian is written as a matrix on a grid of bond extensions, diagonalized, and its levels summed with Boltzmann factors. If the real C--D reduced mass is used there instead of the rounded 2130 per cm, the ratio becomes 3.432. The slightly lower C--D wavenumber makes the lost difference slightly larger.

\section{Comparison}

\subsection{Why the estimate works at 450 K}

Inserting the form (\ref{q}) into (\ref{qratio}) separates the zero-point part from the rest:
\begin{equation}
\frac{k_{\mathrm H}}{k_{\mathrm D}}
=\exp\left[\frac{u_{\mathrm H}-u_{\mathrm D}}2\right]
\frac{1-e^{-u_{\mathrm H}}}{1-e^{-u_{\mathrm D}}} .
\label{factor}
\end{equation}
The first factor is the estimate (\ref{estimate}). The second contains the excited levels. For large $u$ it is $1+e^{-u_{\mathrm D}}-e^{-u_{\mathrm H}}$ to first order in the small exponentials. Its value here is 1.00101, so the estimate is low by about 0.1 per cent of the full result. The correction exceeds one because the C--D levels are closer together: deuterated reactant molecules have slightly more thermally accessible states away from the transition state. Within the model the agreement is far better than the assumptions about a real molecule deserve, and 3.4 is a sensible final statement.

\subsection{The difference of activation energies}

The activation energy in wavenumbers is defined by the slope $E_{\mathrm a}=-\kappa\,d\ln k/d(1/T)$. For the difference between the isotopes this gives
\[
E_{\mathrm a,D}-E_{\mathrm a,H}
=\kappa\,\frac{d}{d(1/T)}\ln\frac{k_{\mathrm H}}{k_{\mathrm D}} .
\]
Use (\ref{exact}) with $u/2=\nu/(2\kappa T)$. The derivative of $\ln\sinh y$ is $\coth y$, and the derivative of $u/2$ with respect to $1/T$ is $\nu/(2\kappa)$. Hence
\begin{equation}
E_{\mathrm a,D}-E_{\mathrm a,H}
=\frac{\nu_{\mathrm H}}2\coth\frac{u_{\mathrm H}}2
-\frac{\nu_{\mathrm D}}2\coth\frac{u_{\mathrm D}}2 .
\label{activation}
\end{equation}
For large $u$ both hyperbolic cotangents approach one, and the difference becomes the lost zero-point difference of 385 per cm. A numerical slope around 450 K gives 382.9 per cm. To see why it is smaller, write $\coth(u/2)=1+2/(e^u-1)$. The right side of (\ref{activation}) becomes
\[
\frac{\nu_{\mathrm H}-\nu_{\mathrm D}}2
+\frac{\nu_{\mathrm H}}{e^{u_{\mathrm H}}-1}
-\frac{\nu_{\mathrm D}}{e^{u_{\mathrm D}}-1} .
\]
The last two terms are the mean thermal excitation energies of the two stretches. The one for C--D is larger, because its first excited level is easier to reach, and it enters with a minus sign.

\subsection{The opposite limit}

When $\kappa T$ is much larger than both wavenumbers, $u$ is small and $\sinh(u/2)\approx u/2$. The full solution then tends to
\begin{equation}
\frac{k_{\mathrm H}}{k_{\mathrm D}}\to\frac{u_{\mathrm H}}{u_{\mathrm D}}
=\frac{\nu_{\mathrm H}}{\nu_{\mathrm D}}=1.3615,
\label{classical}
\end{equation}
whereas the exponential (\ref{estimate}) tends to one. The failure sets in gradually. By (\ref{factor}), the estimate is low by about 1 per cent at 700 K, 5 per cent at 1220 K and 10 per cent at 1915 K. At a formal temperature of 100000 K, where no such molecule exists, the full ratio is 1.3615 and the estimate gives 1.0056. The estimate has lost the classical part of the effect. In this limit $q\approx1/u=\kappa T/\nu$, and the stretch contributes to (\ref{tst}) the factor
\[
\frac{k_{\mathrm B}T}{h}\,\frac1q\approx\frac{k_{\mathrm B}T}{h}\,\frac{\nu}{\kappa T}=c\nu ,
\]
which is the vibrational frequency. The lighter atom approaches the barrier more often. At 450 K this classical picture does not apply, since $u_{\mathrm H}$ and $u_{\mathrm D}$ are well above one.

The full ratio falls steadily on heating. To see this, multiply (\ref{activation}) by $1/(\kappa T)$, which turns it into the difference of $y\coth y$ at $y=u_{\mathrm H}/2$ and $y=u_{\mathrm D}/2$. This function grows with $y$, because
\[
\frac{d}{dy}(y\coth y)=\coth y-\frac{y}{\sinh^2y}
=\frac{\tfrac12\sinh 2y-y}{\sinh^2y}>0
\]
for $y>0$. The slope with respect to $1/T$ is therefore positive, and in this model the ratio approaches (\ref{classical}) from above.

\subsection{When the zero-point energy is not lost completely}

Suppose that the transition state keeps one bound vibration in which the moving hydrogen takes part, with wavenumbers $w_{\mathrm H}$ and $w_{\mathrm D}$. The forming bond to the metal may cause such a motion. Suppose also that the reactant vibration from which it develops has nearly the same wavenumber for both isotopes, as a soft skeletal motion does, so that its own contribution to the ratio can be neglected. Its partition function belongs to $Q^\ddagger$, in the numerator of (\ref{tst}). If $w_{\mathrm H}$ and $w_{\mathrm D}$ are also large compared with $\kappa T$, it contributes $e^{-w_{\mathrm H}/(2\kappa T)}$ for H and $e^{-w_{\mathrm D}/(2\kappa T)}$ for D, and
\begin{equation}
\frac{k_{\mathrm H}}{k_{\mathrm D}}\approx
\exp\left[\frac{(\nu_{\mathrm H}-\nu_{\mathrm D})-(w_{\mathrm H}-w_{\mathrm D})}{2\kappa T}\right].
\label{partial}
\end{equation}
The zero-point difference kept at the top is subtracted from that of the reactant. If half of it is kept, the exponent is halved, and this approximation gives the square root of the value for complete loss, $\sqrt{3.42}\approx1.85$. Thermal excitation of the kept vibration lowers the ratio somewhat. For $w_{\mathrm H}=1450$ and $w_{\mathrm D}=1065$ per cm, sums over all levels give 1.81. A measured value below 3.4 at 450 K is thus compatible with C--H breaking in the elimination step.

The value 3.4 is not an upper bound either. Bending vibrations of the C--H bond also have isotope-dependent zero-point energies. If they are weakened at the transition state, their loss adds to the exponent. Tunnelling through the barrier, which usually favours the lighter atom, can raise the ratio further.

Anharmonicity matters if the wavenumbers are read from a spectrum. For levels $E_n=(n+\frac12)\omega_e-(n+\frac12)^2a$, with $\omega_e$ now the harmonic wavenumber and $a$ the anharmonicity, the observed fundamental is $F=E_1-E_0=\omega_e-2a$. The zero-point energy is
\[
E_0=\frac{\omega_e}2-\frac a4=\frac{F+2a}2-\frac a4=\frac F2+\frac{3a}4 .
\]
Half the fundamental is then too small by $3a/4$. The present calculation avoids this question by taking the given values as harmonic.

\subsection{When another step controls the rate}

A metal alkyl may first have to open a free site at the metal. Let this happen with rate constant $k_1$, let the site close again with $k_{-1}$, and let elimination follow irreversibly with $k_2$. Assume that only $k_2$ depends on the isotope. If the open form has the small, nearly steady concentration $[I]$ and the closed form has $[A]$, then
\[
k_1[A]=(k_{-1}+k_2)[I],\qquad
\text{rate}=k_2[I]=\frac{k_1k_2}{k_{-1}+k_2}[A].
\]
The observed ratio is therefore
\[
\frac{k_{\mathrm{obs,H}}}{k_{\mathrm{obs,D}}}
=\frac{k_{2,\mathrm H}}{k_{2,\mathrm D}}\,
\frac{k_{-1}+k_{2,\mathrm D}}{k_{-1}+k_{2,\mathrm H}} .
\]
If the site closes much faster than elimination occurs, the second fraction tends to one and the full effect is seen. If elimination is much faster than closing, the second fraction tends to $k_{2,\mathrm D}/k_{2,\mathrm H}$ and the observed ratio tends to one. An isotope effect near one thus does not exclude beta-hydride elimination. It can also mean that the opening of the site controls the rate.
